# Lehmann's macropore law for square pores on a square lattice: a numerical check

```python
"""
Lehmann's macropore law for a square lattice of square pores:
    d = i * sqrt(J / J_PS)
d    steady pore width,       i    lattice pitch,
J    applied current density (per whole sample area),
J_PS critical current density at the apex of the pore tip.
Case: n-type silicon in dilute HF, lit from the back; rough typical inputs.
Geometry is in micrometres and current density in mA/cm^2 unless noted.
The program tests the law, its feedback and several neglected effects.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_bvp, solve_ivp
from scipy.optimize import brentq

# ---------------- inputs: rough typical values or chosen round ones -------
pitch = 10.0             # um
J = 10.0                 # mA/cm^2
J_PS = 40.0              # mA/cm^2, at the HF concentration of the mouth
depth = 100.0            # um
valence = 2.7            # elementary charges per dissolved Si atom
temperature = 293.0      # K
donors_cm3 = 4e14        # cm^-3
bending = 2.5            # V, band bending at the pore wall
eps_rel = 11.7           # relative permittivity of silicon
hf_molar = 2.5           # mol/L
hf_diffusivity = 2e-5    # cm^2/s
activation = 0.35        # eV, for J_PS
wall_leak = 1e-3         # mA/cm^2 of wall area
collar = 2.0             # um, height over which excess current acts
corner_radius = 0.5      # um
breakdown = 0.3          # MV/cm, rough value for wide silicon junctions

e = const.e
kT_volt = const.k * temperature / e
eps = eps_rel * const.epsilon_0
donors = donors_cm3 * 1e6


def law(applied, critical=J_PS):
    return pitch * np.sqrt(applied / critical)


width = law(J)

# ---------------- feedback selects the width ------------------------------
def collar_slope(z, w):
    """Width change per depth: excess current etches four collar sides.

    For a current deficit the same linear response is assumed; the tip
    must then advance more slowly than the Faraday speed at J_PS.
    """
    side_density = (J * pitch**2 - J_PS * w**2) / (4 * w * collar)
    return 2 * side_density / J_PS


starts = (3.0, 8.0)
samples = np.array([collar, 5 * collar, 20 * collar])
feedback = {}
for start in starts:
    run = solve_ivp(collar_slope, (0, samples[-1]), [start],
                    t_eval=samples, rtol=1e-10, atol=1e-12)
    closed = np.sqrt(width**2 + (start**2 - width**2)
                     * np.exp(-samples / collar))
    assert np.allclose(run.y[0], closed, rtol=1e-7)
    assert abs(run.y[0, -1] / width - 1) < 1e-6
    feedback[start] = run.y[0]
dynamic_width = feedback[starts[0]][-1]


def other_slope(z, w, sign):
    return sign * 0.5 * np.tanh(J * pitch**2 / (J_PS * w**2) - 1)


for start in starts:
    run = solve_ivp(other_slope, (0, 200), [start], args=(1,),
                    rtol=1e-9, atol=1e-11)
    assert abs(run.y[0, -1] / width - 1) < 1e-6
runaway = solve_ivp(other_slope, (0, 10), [width + 0.1], args=(-1,),
                    rtol=1e-9, atol=1e-11).y[0, -1]
assert runaway - width > 0.3

# ---------------- curved tip: current sum over a triangulated surface -----
tip_height = dynamic_width / 2
grid = np.linspace(-1, 1, 201)
s, t = np.meshgrid(grid, grid, indexing="ij")
surface = np.stack([
    dynamic_width / 2 * (s + 0.1 * np.sin(np.pi * s) * (1 - t**2)),
    dynamic_width / 2 * t,
    tip_height * (1 - s**2) * (1 - t**2)], axis=-1)
p00, p10 = surface[:-1, :-1], surface[1:, :-1]
p01, p11 = surface[:-1, 1:], surface[1:, 1:]
tip_current = 0.0
tip_area = 0.0
for side_a, side_b in ((p10 - p00, p11 - p00), (p11 - p00, p01 - p00)):
    vector = np.cross(side_a, side_b) / 2
    area = np.linalg.norm(vector, axis=-1)
    cosine = vector[..., 2] / area
    assert cosine.min() > 0
    tip_current += np.sum(J_PS * cosine * area)
    tip_area += area.sum()
assert abs(tip_current / (J * pitch**2) - 1) < 1e-6
area_ratio = tip_area / dynamic_width**2
uniform_width = width / np.sqrt(area_ratio)
assert area_ratio > 1.05

# A profile moved along its normal keeps its shape only for speed ~ cosine.
x = np.linspace(-2.0, 2.0, 401)


def profile(position):
    return tip_height * (1 - (2 * position / width)**2)


slope = -8 * tip_height * x / width**2
stretch = np.sqrt(1 + slope**2)
advance = 1e-4
shape_error = []
for normal_step in (advance / stretch, advance * np.ones_like(x)):
    new_x = x - normal_step * slope / stretch
    new_z = profile(x) + normal_step / stretch
    shape_error.append(np.max(abs(new_z - profile(new_x) - advance))
                       / advance)
assert shape_error[0] < 1e-3 and shape_error[1] > 0.1

# ---------------- Faraday growth rate -------------------------------------
lattice = const.value("lattice parameter of silicon")
atom_density = 8 / lattice**3
assert abs(atom_density * const.value("molar volume of silicon")
           / const.N_A - 1) < 1e-6
speed = 10 * J_PS / (valence * e * atom_density)      # m/s
speed_um_min = speed * 1e6 * 60

# ---------------- depletion of the walls ----------------------------------
debye = np.sqrt(eps * kT_volt / (e * donors)) * 1e6   # um
u0 = bending / kT_volt
depletion = np.sqrt(2 * eps * (bending - kT_volt) / (e * donors)) * 1e6
mesh = np.linspace(0, 28, 600)
guess_end = np.sqrt(2 * u0)
guess = np.zeros((2, mesh.size))
inside = mesh < guess_end
guess[0, inside] = u0 * (1 - mesh[inside] / guess_end)**2
guess[1, inside] = -2 * u0 / guess_end * (1 - mesh[inside] / guess_end)
poisson = solve_bvp(
    lambda q, y: np.vstack([y[1], 1 - np.exp(-np.clip(y[0], -20, 500))]),
    lambda a, b: np.array([a[0] - u0, b[0]]),
    mesh, guess, tol=1e-6, max_nodes=20000)
assert poisson.success
depletion_numeric = -poisson.y[1, 0] * debye
assert abs(depletion_numeric / depletion - 1) < 1e-3
wall = pitch - width
assert wall < 2 * depletion
J_min = J_PS * (1 - 2 * depletion / pitch)**2
assert abs(pitch - law(J_min) - 2 * depletion) < 1e-9

# ---------------- HF depletion along the pore -----------------------------
# Six HF per Si atom; J_PS varies as concentration to the power 3/2.
faraday = e * const.N_A
k_hf = (6 * 10 * J_PS / (valence * faraday * hf_diffusivity * 1e-4
                         * hf_molar * 1000)) * 1e-6   # 1/um
beta = k_hf * depth
deep_width = width * (1 + beta / 2)**1.5

# Constant current: grow the pore slice by slice, summing its resistance.
slices = 10000
dz = depth / slices
resistance = 0.0
minutes = 0.0
hf_flow = k_hf * pitch**2 * J / J_PS                  # scaled HF flow
for _ in range(slices):
    hf_tip = 1 - hf_flow * resistance
    critical_here = J_PS * hf_tip**1.5
    slice_width = law(J, critical_here)
    resistance += dz / slice_width**2
    minutes += dz / (speed_um_min * critical_here / J_PS)
final_hf = 1 - hf_flow * resistance
final_width = law(J, J_PS * final_hf**1.5)
assert abs(final_width / deep_width - 1) < 1e-4
minutes_closed = ((1 + beta / 2)**4 - 1) / (2 * k_hf * speed_um_min)
assert abs(minutes / minutes_closed - 1) < 1e-3

# Straight pore: the applied current must follow the falling J_PS.
ramp = brentq(lambda y: y - max(1 - beta * y, 0)**1.5, 0, 1)
nodes = 41
step = 1 / (nodes - 1)


def diffusion(time, c):
    rate = np.zeros_like(c)
    rate[1:-1] = (c[2:] - 2 * c[1:-1] + c[:-2]) / step**2
    uptake = beta * max(c[-1], 0)**1.5
    rate[-1] = (-(c[-1] - c[-2]) / step - uptake) / (step / 2)
    return rate


transient = solve_ivp(diffusion, (0, 15), np.ones(nodes), method="BDF",
                      rtol=1e-8, atol=1e-10)
assert abs(transient.y[-1, -1]**1.5 / ramp - 1) < 1e-5
diffusion_time = (depth * 1e-4)**2 / hf_diffusivity   # s
assert diffusion_time < 0.01 * minutes * 60

# ---------------- leakage through the walls -------------------------------
leak_shift = 2 * depth * wall_leak / J_PS
leak_slices = 2000
dz = depth / leak_slices
walls = np.zeros(leak_slices)
for number in range(leak_slices):
    leak_current = wall_leak * 4 * walls[:number].sum() * dz
    floor = np.sqrt((J * pitch**2 - leak_current) / J_PS)
    walls[:number] += 2 * wall_leak / J_PS * dz
    walls[number] = floor
assert abs((width - walls[-1]) / leak_shift - 1) < 0.01
assert abs((walls[0] - width) / leak_shift - 1) < 0.01
charge_volume = pitch**2 * J / J_PS * depth
assert abs(np.sum(walls**2) * dz / charge_volume - 1) < 2e-5

# ---------------- rounded corners -----------------------------------------
rounded_width = np.sqrt(width**2 + (4 - np.pi) * corner_radius**2)


def rounded_area(w):
    def chord(y):
        return w - 2 * corner_radius + 2 * np.sqrt(
            max(corner_radius**2 - y**2, 0))
    caps = 2 * quad(chord, 0, corner_radius)[0]
    return w * (w - 2 * corner_radius) + caps


rounded_numeric = brentq(lambda w: rounded_area(w) - width**2, 4, 7)
assert abs(rounded_numeric / rounded_width - 1) < 1e-7

# ---------------- temperature drift ---------------------------------------
factor = np.exp(-activation / (const.k / e)
                * (1 / (temperature + 1) - 1 / temperature))
drift = law(J, J_PS * factor) / width - 1
drift_linear = -activation / (2 * kT_volt * temperature)
assert abs(drift / drift_linear - 1) < 0.03

# ---------------- field at a spherical tip of given radius ----------------
def tip_field(radius_um):
    r0 = radius_um * 1e-6
    scale = e * donors / (3 * eps)

    def drop(edge):
        return scale * (edge**3 / r0 - 1.5 * edge**2 + 0.5 * r0**2)

    edge = brentq(lambda r: drop(r) - bending, r0, r0 + 20e-6,
                  xtol=1e-15)
    # Integrate the field over ln(r), which resolves small radii well.
    integral = quad(lambda q: scale * (edge**3 - np.exp(3 * q))
                    / np.exp(q), np.log(r0), np.log(edge))[0]
    assert abs(integral / bending - 1) < 1e-6
    return scale * (edge**3 - r0**3) / r0**2 / 1e8    # MV/cm


smooth_field = tip_field(width / 2)
sharp_field = tip_field(0.1)
assert smooth_field < 0.2 * breakdown

# ---------------- printed results -----------------------------------------
print(f"Input: pitch = {pitch:.1f} um, pore depth = {depth:.0f} um")
print(f"Input: applied J = {J:.1f} mA/cm2, J_PS = {J_PS:.1f} mA/cm2")
print(f"Input: valence = {valence:.1f}, temperature = {temperature:.0f} K")
print(f"Input: donors = {donors_cm3:.1e} cm^-3, bending = {bending:.1f} V")
print(f"Input: relative permittivity = {eps_rel:.1f}")
print(f"Input: HF = {hf_molar:.1f} mol/L, D = {hf_diffusivity:.1e} cm2/s")
print(f"Input: activation energy of J_PS = {activation:.2f} eV")
print(f"Input: wall leakage = {wall_leak*1000:.1f} uA/cm2 of wall")
print(f"Input: collar height = {collar:.1f} um")
print(f"Current per pore = {J*pitch**2*1e-2:.2f} nA")
print(f"Steady width from the law = {width:.3f} um")
print(f"Porosity = {100*J/J_PS:.1f} %, wall thickness = {wall:.3f} um")
for applied in (8.0, 14.4, 20.0):
    print(f"Width at J = {applied:.1f} mA/cm2: {law(applied):.3f} um")
for start in starts:
    values = feedback[start]
    print(f"Start {start:.1f} um: width {values[0]:.3f} um at "
          f"{samples[0]:.0f} um, {values[1]:.3f} um at {samples[1]:.0f} um")
print(f"Start {starts[0]:.1f} um: final width = {dynamic_width:.5f} um")
print(f"Reversed feedback: {width+0.1:.2f} um grows to {runaway:.2f} um")
print(f"Curved tip: height = {tip_height:.2f} um")
print(f"Curved tip: true area / projected area = {area_ratio:.3f}")
print(f"Curved tip: summed current = {tip_current*1e-2:.4f} nA")
print(f"Width if j were uniform on that tip = {uniform_width:.3f} um")
print(f"Shape error / advance, cosine speed = {shape_error[0]:.1e}")
print(f"Shape error / advance, uniform speed = {shape_error[1]:.2f}")
print(f"Silicon atom density = {atom_density*1e-6:.3e} cm^-3")
print(f"Tip speed without HF depletion = {speed_um_min:.3f} um/min")
print(f"Time to full depth at that speed = {depth/speed_um_min:.1f} min")
print(f"Depletion width, formula = {depletion:.3f} um")
print(f"Depletion width, Poisson solution = {depletion_numeric:.3f} um")
print(f"Twice the depletion width = {2*depletion:.3f} um")
print(f"J where two planar depletion layers meet = {J_min:.2f} mA/cm2")
print(f"HF depletion: k = {k_hf:.3e} per um, k*depth = {beta:.4f}")
print(f"Constant J: tip HF / mouth HF = {final_hf:.4f}")
print(f"Constant J: width at full depth = {deep_width:.3f} um")
print(f"Constant J: same width, slice growth = {final_width:.3f} um")
print(f"Constant J: excess over the mouth = {100*(deep_width/width-1):.1f} %")
print(f"Constant J: time to full depth = {minutes:.1f} min")
print(f"Straight pore: final J / initial J = {ramp:.4f}")
print(f"Straight pore: final J = {J*ramp:.2f} mA/cm2")
print(f"HF diffusion time over full depth = {diffusion_time:.1f} s")
print(f"Leakage: tip narrowing = mouth widening = {leak_shift*1000:.1f} nm")
print(f"Corner radius {corner_radius:.1f} um: width = {rounded_width:.3f} um")
print(f"Width change for +1 K = {100*drift:.2f} %")
print(f"Field at tip of radius {width/2:.1f} um = {smooth_field:.4f} MV/cm")
print(f"Field at radius 0.1 um (sphere) = {sharp_field:.3f} MV/cm")
print(f"Input: breakdown field, wide junctions only = {breakdown:.1f} MV/cm")
print("ALL CHECKS PASSED")
```

It prints:

```
Input: pitch = 10.0 um, pore depth = 100 um
Input: applied J = 10.0 mA/cm2, J_PS = 40.0 mA/cm2
Input: valence = 2.7, temperature = 293 K
Input: donors = 4.0e+14 cm^-3, bending = 2.5 V
Input: relative permittivity = 11.7
Input: HF = 2.5 mol/L, D = 2.0e-05 cm2/s
Input: activation energy of J_PS = 0.35 eV
Input: wall leakage = 1.0 uA/cm2 of wall
Input: collar height = 2.0 um
Current per pore = 10.00 nA
Steady width from the law = 5.000 um
Porosity = 25.0 %, wall thickness = 5.000 um
Width at J = 8.0 mA/cm2: 4.472 um
Width at J = 14.4 mA/cm2: 6.000 um
Width at J = 20.0 mA/cm2: 7.071 um
Start 3.0 um: width 4.372 um at 2 um, 4.989 um at 10 um
Start 8.0 um: width 6.273 um at 2 um, 5.026 um at 10 um
Start 3.0 um: final width = 5.00000 um
Reversed feedback: 5.10 um grows to 5.62 um
Curved tip: height = 2.50 um
Curved tip: true area / projected area = 1.586
Curved tip: summed current = 10.0000 nA
Width if j were uniform on that tip = 3.970 um
Shape error / advance, cosine speed = 1.0e-05
Shape error / advance, uniform speed = 0.89
Silicon atom density = 4.994e+22 cm^-3
Tip speed without HF depletion = 1.111 um/min
Time to full depth at that speed = 90.0 min
Depletion width, formula = 2.829 um
Depletion width, Poisson solution = 2.829 um
Twice the depletion width = 5.657 um
J where two planar depletion layers meet = 7.54 mA/cm2
HF depletion: k = 1.843e-03 per um, k*depth = 0.1843
Constant J: tip HF / mouth HF = 0.8384
Constant J: width at full depth = 5.707 um
Constant J: same width, slice growth = 5.707 um
Constant J: excess over the mouth = 14.1 %
Constant J: time to full depth = 103.2 min
Straight pore: final J / initial J = 0.7898
Straight pore: final J = 7.90 mA/cm2
HF diffusion time over full depth = 5.0 s
Leakage: tip narrowing = mouth widening = 5.0 nm
Corner radius 0.5 um: width = 5.021 um
Width change for +1 K = -2.33 %
Field at tip of radius 2.5 um = 0.0302 MV/cm
Field at radius 0.1 um (sphere) = 0.288 MV/cm
Input: breakdown field, wide junctions only = 0.3 MV/cm
ALL CHECKS PASSED
```
